**Electrostatic rise of the CO stretching wavenumber**

The program tests the relation \(\Delta k=W''-u_3W'/k\), where \(W(r)\) is the energy added by the surroundings at bond length \(r\), and \(k\) and \(u_3\) are the second and third derivatives of the free CO energy curve. It asserts that dipole derivatives reproduce the wavenumber slope in finite fields, and that the free-molecule potential reproduces the slope for small point charges. At the Hartree–Fock/def2-SVP level, a bare unit charge at the sodium position of Na⁺–CO raises the wavenumber by 63.9 cm⁻¹; the complete complex gives 81.0 cm⁻¹. The same charge on the oxygen side lowers it by 90.9 cm⁻¹. The program also asserts that the induction energy opposes the bond shortening, and that the bare charge plus a repulsive wall agrees with the clamped-centre rise of the complex to within a quarter of the complex's rise. At this level, occupation of π* lowers the wavenumber by 541 cm⁻¹ per electron to first order, so about 0.15 electron would cancel the Hartree–Fock rise in Na⁺–CO. Both figures are only rough, because the slope comes from an empty Hartree–Fock level and depends strongly on the basis set: it is −749 cm⁻¹ per electron in def2-SVPD and −258 in def2-TZVPD, which puts the cancelling population anywhere from about 0.11 to 0.31 electron. With CCSD the bare-charge rise is 39.3 cm⁻¹, smaller than in Hartree–Fock theory but of the same sign.

## Numerical verification

```python
# Result under test: a positive charge on the carbon side of CO raises the
# harmonic CO stretching wavenumber without any metal orbital, because the
# net electrostatic force on nuclei and electrons compresses the bond:
#   shift = omega*(sqrt(1 + dk/k) - 1),   dk = W'' - u3*W'/k
# W(r): energy added by the surroundings; r: bond length; k, u3, u4: second,
# third, fourth derivatives of the free energy curve at its minimum.
# Axis z runs from C to O, centre of mass at z = 0. Atomic units inside.
import os
for name in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[name] = '1'
from types import SimpleNamespace
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as sc
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
PC = sc.physical_constants
ANG = PC['Bohr radius'][0] * 1e10
CM = PC['hartree-inverse meter relationship'][0] / 100
MVCM = PC['atomic unit of electric field'][0] / 1e8
NM = PC['Hartree energy'][0] / PC['Bohr radius'][0]**2
AMU = sc.atomic_mass / sc.m_e
M_C, M_O, M_NA = 12.0 * AMU, 15.994915 * AMU, 22.989769 * AMU
A_C, A_O = M_O / (M_C + M_O), M_C / (M_C + M_O)
M_RED = M_C * M_O / (M_C + M_O)
PI_PARTS = ('x', 'y', 'xz', 'yz')
integrals, last_density = {}, {}


def rinv_matrix(mol, z_q):
    with mol.with_rinv_origin((0.0, 0.0, z_q)):
        return mol.intor('int1e_rinv')


def new_scf(mol, eri, density):
    """Hartree-Fock object with stored integrals and no checkpoint file."""
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf._eri = eri
    return mf, density


def run_co(r, q=0.0, z_q=0.0, field=0.0, basis='def2-svp',
           pi_star=0.0, ccsd=False):
    """Energy of CO with a point charge, uniform field or pi* population."""
    key = (round(r, 8), basis)
    if key not in integrals:
        mol = gto.M(atom=[['C', (0, 0, -A_C * r)], ['O', (0, 0, A_O * r)]],
                    unit='Bohr', basis=basis, verbose=0)
        integrals[key] = (mol, mol.intor('int2e', aosym='s8'),
                          scf.hf.get_hcore(mol), mol.intor('int1e_r')[2])
    mol, eri, hcore, z_matrix = integrals[key]
    mf, start = new_scf(mol, eri, last_density.get(basis))
    z_nuc, charges = mol.atom_coords()[:, 2], mol.atom_charges()
    nuclear = -field * np.dot(charges, z_nuc)
    if field:
        hcore = hcore + field * z_matrix
    if q:
        hcore = hcore - q * rinv_matrix(mol, z_q)
        nuclear += q * np.sum(charges / abs(z_nuc - z_q))
    mf.get_hcore = lambda *args: hcore
    if pi_star:
        def occupations(mo_energy=None, mo_coeff=None):
            order = np.argsort(mo_energy)
            occ = np.zeros(len(mo_energy))
            occ[order[:7]] = 2.0
            occ[order[7:9]] = pi_star / 2
            return occ
        mf.get_occ = occupations
    mf.kernel(dm0=start)
    assert mf.converged
    last_density[basis] = np.array(mf.make_rdm1())
    energy = mf.e_tot + nuclear
    if ccsd:
        solver = cc.CCSD(mf, frozen=2)
        solver.conv_tol = 1e-8
        solver.conv_tol_normt = 1e-6
        solver.kernel()
        assert solver.converged
        energy += solver.e_corr
    return energy, mf


def interpolant(grid, values):
    step = grid[1] - grid[0]
    t = (grid - grid.mean()) / step
    values = np.asarray(values)
    middle = values[len(values) // 2]
    coef = np.linalg.solve(np.vander(t, increasing=True), values - middle)
    return Polynomial(coef), step


def derivative(grid, values, r, order):
    poly, step = interpolant(grid, values)
    return poly.deriv(order)((r - grid.mean()) / step) / step**order


def analyse(grid, energies):
    """Minimum, derivatives and wavenumbers of a bond-length curve."""
    poly, step = interpolant(grid, energies)
    t = 0.0
    for _ in range(30):
        t -= poly.deriv(1)(t) / poly.deriv(2)(t)
    assert abs(t) <= (len(grid) - 1) / 2, 'minimum lies outside the grid'
    k, u3, u4 = [poly.deriv(n)(t) / step**n for n in (2, 3, 4)]
    omega = np.sqrt(k / M_RED)
    anharm = (u4 - 5 * u3**2 / (3 * k)) / (16 * M_RED**2 * omega**2)
    return SimpleNamespace(r=grid.mean() + t * step, k=k, u3=u3,
                           w=omega * CM, fund=(omega + 2 * anharm) * CM)


def shift_formula(ref, w1, w2):
    dk = w2 - ref.u3 * w1 / ref.k
    return ref.w * (np.sqrt(1 + dk / ref.k) - 1)


def curve(grid, **options):
    return np.array([run_co(r, **options)[0] for r in grid])


def pi_centroid(mf, r):
    """Centre of the pi electrons: 0 at carbon, 1 at oxygen."""
    mol, dm = mf.mol, mf.make_rdm1()
    idx = [i for i, lab in enumerate(mol.ao_labels(fmt=None))
           if lab[3] in PI_PARTS]
    block = np.ix_(idx, idx)
    number = np.sum(dm[block] * mf.get_ovlp()[block])
    assert abs(number - 4) < 1e-5
    z_mean = np.sum(dm[block] * mol.intor('int1e_r')[2][block]) / number
    return (z_mean + A_C * r) / r


# ---- free CO ----
GRID = 2.09 + 0.03 * np.arange(-3, 4)
free_runs = [run_co(r) for r in GRID]
e_free = np.array([run[0] for run in free_runs])
free = analyse(GRID, e_free)
dipoles, pi_levels = [], []
for _, mf in free_runs:
    mol = mf.mol
    dipoles.append(np.dot(mol.atom_charges(), mol.atom_coords()[:, 2])
                   - np.sum(mf.make_rdm1() * mol.intor('int1e_r')[2]))
    levels = np.sort(mf.mo_energy)
    assert abs(levels[7] - levels[8]) < 1e-5   # the degenerate pi* pair
    pi_levels.append(levels[7])
mu0 = np.interp(free.r, GRID, dipoles)
mu1, mu2 = [derivative(GRID, dipoles, free.r, n) for n in (1, 2)]
mu1_nuclear = 8 * A_O - 6 * A_C
assert free.u3 < 0 and mu1 < 0 and abs(mu1_nuclear) < 0.01 * abs(mu1)

# ---- uniform field: wavenumber slope, reciprocity, polarisability slope ----
F = 0.003
e_plus, e_minus = curve(GRID, field=F), curve(GRID, field=-F)
plus, minus = analyse(GRID, e_plus), analyse(GRID, e_minus)
stark_direct = (plus.w - minus.w) / (2 * F * MVCM)
stark_formula = free.w / (2 * free.k) * (free.u3 * mu1 / free.k - mu2) / MVCM
mixed = -derivative(GRID, (e_plus - e_minus) / (2 * F), free.r, 1)
alpha1 = -derivative(GRID, (e_plus + e_minus - 2 * e_free) / F**2, free.r, 1)
assert abs(mixed / mu1 - 1) < 0.01
assert abs(stark_direct / stark_formula - 1) < 0.03
assert stark_direct > 0 and plus.r < free.r and alpha1 > 0

# ---- real Na+ - CO: optimise and solve the two stretching modes ----


def na_energy(dist, r):
    mol = gto.M(atom=[['Na', (0, 0, -dist)], ['C', (0, 0, 0)],
                      ['O', (0, 0, r)]], unit='Bohr', basis='def2-svp',
                charge=1, verbose=0)
    mf, start = new_scf(mol, mol.intor('int2e', aosym='s8'),
                        last_density.get('complex'))
    mf.kernel(dm0=start)
    assert mf.converged
    last_density['complex'] = np.array(mf.make_rdm1())
    return mf.e_tot


x = np.array([5.0, free.r - 0.015])
ha, hb = 0.06, 0.01
settled = False
for _ in range(8):
    e0 = na_energy(*x)
    ap, am = na_energy(x[0] + ha, x[1]), na_energy(x[0] - ha, x[1])
    bp, bm = na_energy(x[0], x[1] + hb), na_energy(x[0], x[1] - hb)
    pp = na_energy(x[0] + ha, x[1] + hb)
    mm = na_energy(x[0] - ha, x[1] - hb)
    grad = np.array([(ap - am) / (2 * ha), (bp - bm) / (2 * hb)])
    cross = (pp + mm - ap - am - bp - bm + 2 * e0) / (2 * ha * hb)
    hess = np.array([[(ap + am - 2 * e0) / ha**2, cross],
                     [cross, (bp + bm - 2 * e0) / hb**2]])
    move = -np.linalg.solve(hess, grad)
    x = x + np.clip(move, -0.4, 0.4)
    if abs(move[0]) < 5e-3 and abs(move[1]) < 1e-4:
        settled = True
        break
assert settled
na_dist, na_r = x
g_matrix = np.array([[1 / M_NA + 1 / M_C, -1 / M_C],
                     [-1 / M_C, 1 / M_C + 1 / M_O]])
modes = np.sqrt(np.sort(np.linalg.eigvals(g_matrix @ hess).real)) * CM
k_clamp = hess[1, 1] - 2 * A_C * hess[0, 1] + A_C**2 * hess[0, 0]
na_clamped = np.sqrt(k_clamp / M_RED) * CM
rise_na = modes[1] - free.w
assert rise_na > 0 and na_r < free.r

# ---- bare unit charge at the sodium position ----
D = na_dist + A_C * na_r
e_q = curve(GRID, q=1.0, z_q=-D)
charged = analyse(GRID, e_q)
rise_q = charged.w - free.w
potential = []
for _, mf in free_runs:
    mol = mf.mol
    potential.append(np.sum(mol.atom_charges()
                            / abs(mol.atom_coords()[:, 2] + D))
                     - np.sum(mf.make_rdm1() * rinv_matrix(mol, -D)))
w_es = np.array(potential)
w_pol = e_q - e_free - w_es
assert np.all(w_pol < 0)
es1, es2 = [derivative(GRID, w_es, free.r, n) for n in (1, 2)]
pol1, pol2 = [derivative(GRID, w_pol, free.r, n) for n in (1, 2)]
shift_es = shift_formula(free, es1, es2)
shift_all = shift_formula(free, es1 + pol1, es2 + pol2)
assert es1 > 0 and pol1 < 0
assert rise_q > 0 and charged.r < free.r
assert abs(shift_all / rise_q - 1) < 0.25   # first order in a strong field
small = 0.1
slope_q = (analyse(GRID, curve(GRID, q=small, z_q=-D)).w
           - analyse(GRID, curve(GRID, q=-small, z_q=-D)).w) / (2 * small)
slope_v = free.w / (2 * free.k) * (es2 - free.u3 * es1 / free.k)
assert abs(slope_q / slope_v - 1) < 0.03
z_oxygen = na_dist + A_O * na_r
oxygen_side = analyse(GRID, curve(GRID, q=1.0, z_q=z_oxygen))
assert oxygen_side.w < free.w and oxygen_side.r > free.r
cen_free = pi_centroid(run_co(free.r)[1], free.r)
cen_q = pi_centroid(run_co(free.r, q=1.0, z_q=-D)[1], free.r)
assert cen_free > 0.5 and cen_q < cen_free

# ---- repulsive wall of the real cation ----
hd = 0.05
u_m, u_0, u_p = [run_co(na_r, q=1.0, z_q=-(D + s))[0] for s in (-hd, 0, hd)]
pull = (u_p - u_m) / (2 * hd)
wall_curv = hess[0, 0] - (u_p + u_m - 2 * u_0) / hd**2
wall_shift = shift_formula(charged, A_C * pull, A_C**2 * wall_curv)
assert pull > 0 and wall_shift > 0
assert rise_q > 0.5 * rise_na
assert abs(rise_q + wall_shift - (na_clamped - free.w)) < 0.25 * rise_na

# ---- population of pi*: orbital-energy formula against fractional SCF ----
lev1, lev2 = [derivative(GRID, pi_levels, free.r, n) for n in (1, 2)]
pi_slope = free.w / (2 * free.k) * (lev2 - free.u3 * lev1 / free.k)
n_pi = 0.02
pi_direct = (analyse(GRID, curve(GRID, pi_star=n_pi)).w - free.w) / n_pi
assert pi_slope < 0 and abs(pi_direct / pi_slope - 1) < 0.10

# ---- neglected effects: correlation and basis set ----
grid_cc = 2.15 + 0.03 * np.arange(-2, 3)
cc_free = analyse(grid_cc, curve(grid_cc, ccsd=True))
cc_q = analyse(grid_cc, curve(grid_cc, q=1.0, z_q=-D, ccsd=True))
grid_5 = 2.08 + 0.03 * np.arange(-2, 3)
tz_free = analyse(grid_5, curve(grid_5, basis='6-311g*'))
tz_q = analyse(grid_5, curve(grid_5, q=1.0, z_q=-D, basis='6-311g*'))
assert cc_q.w > cc_free.w and tz_q.w > tz_free.w


def show(label, value, digits, unit):
    print(f'{label}: {value:.{digits}f} {unit}')


print('Level: Hartree-Fock/def2-SVP, harmonic, unless stated')
show('Free CO bond length', free.r * ANG, 4, 'A')
show('Free CO wavenumber', free.w, 1, 'cm^-1')
show('Free CO force constant k', free.k * NM, 0, 'N/m')
show('Ratio u3/k', free.u3 / free.k / ANG, 2, '1/A')
show('Dipole mu, positive = C(-)O(+)', mu0, 3, 'e a0')
show('Dipole slope mu1', mu1, 3, 'e')
show('Nuclear part of mu1, centre of mass fixed', mu1_nuclear, 4, 'e')
show('mu1 from mixed energy derivative', mixed, 3, 'e')
show('Dipole curvature mu2', mu2, 3, 'e/a0')
show('Polarisability slope', alpha1, 2, 'a0^2')
show('Test field', F * MVCM, 1, 'MV/cm')
show('Field slope, direct', stark_direct, 3, 'cm^-1/(MV/cm)')
show('Field slope, formula', stark_formula, 3, 'cm^-1/(MV/cm)')
show('Na-C distance in NaCO+', na_dist * ANG, 3, 'A')
show('CO bond length in NaCO+', na_r * ANG, 4, 'A')
show('CO wavenumber in NaCO+, two modes', modes[1], 1, 'cm^-1')
show('Na-C stretching wavenumber', modes[0], 0, 'cm^-1')
show('Rise in NaCO+, two modes', rise_na, 1, 'cm^-1')
show('Rise in NaCO+, clamped centre', na_clamped - free.w, 1, 'cm^-1')
show('Charge to centre-of-mass distance D', D * ANG, 3, 'A')
show('Field of unit charge at that centre', MVCM / D**2, 0, 'MV/cm')
show('Bond length with unit charge at C side', charged.r * ANG, 4, 'A')
show('Rise with unit charge at C side', rise_q, 1, 'cm^-1')
show('W1 from free-molecule potential', es1, 4, 'Eh/a0')
show('W1 from induction energy', pol1, 4, 'Eh/a0')
show('Formula shift, free potential only', shift_es, 1, 'cm^-1')
show('Formula shift, with induction', shift_all, 1, 'cm^-1')
show('Small-charge slope, direct', slope_q, 1, 'cm^-1/e')
show('Small-charge slope, formula', slope_v, 1, 'cm^-1/e')
show('Shift with unit charge at O side', oxygen_side.w - free.w, 1, 'cm^-1')
show('Pi centroid free (0=C, 1=O)', cen_free, 3, '(no unit)')
show('Pi centroid with charge at C side', cen_q, 3, '(no unit)')
show('Attraction G balanced by wall', pull, 4, 'Eh/a0')
show('Extra rise from wall, formula', wall_shift, 1, 'cm^-1')
show('Pi* shift per electron, formula', pi_slope, 0, 'cm^-1')
show('Pi* shift per electron, direct', pi_direct, 0, 'cm^-1')
show('Pi* population cancelling NaCO+ rise', -rise_na / pi_slope, 3, 'e')
show('Unit-charge rise, fundamental', charged.fund - free.fund, 1, 'cm^-1')
show('Free CO wavenumber, CCSD/def2-SVP', cc_free.w, 1, 'cm^-1')
show('Unit-charge rise, CCSD/def2-SVP', cc_q.w - cc_free.w, 1, 'cm^-1')
show('Unit-charge rise, HF/6-311G*', tz_q.w - tz_free.w, 1, 'cm^-1')
print('tests ok')
```

Running it gives:

```
Level: Hartree-Fock/def2-SVP, harmonic, unless stated
Free CO bond length: 1.1068 A
Free CO wavenumber: 2474.3 cm^-1
Free CO force constant k: 2473 N/m
Ratio u3/k: -6.75 1/A
Dipole mu, positive = C(-)O(+): -0.048 e a0
Dipole slope mu1: -1.021 e
Nuclear part of mu1, centre of mass fixed: 0.0011 e
mu1 from mixed energy derivative: -1.021 e
Dipole curvature mu2: -0.272 e/a0
Polarisability slope: 8.75 a0^2
Test field: 15.4 MV/cm
Field slope, direct: 0.594 cm^-1/(MV/cm)
Field slope, formula: 0.594 cm^-1/(MV/cm)
Na-C distance in NaCO+: 2.669 A
CO bond length in NaCO+: 1.0982 A
CO wavenumber in NaCO+, two modes: 2555.2 cm^-1
Na-C stretching wavenumber: 165 cm^-1
Rise in NaCO+, two modes: 81.0 cm^-1
Rise in NaCO+, clamped centre: 80.9 cm^-1
Charge to centre-of-mass distance D: 3.296 A
Field of unit charge at that centre: 133 MV/cm
Bond length with unit charge at C side: 1.1001 A
Rise with unit charge at C side: 63.9 cm^-1
W1 from free-molecule potential: 0.0260 Eh/a0
W1 from induction energy: -0.0051 Eh/a0
Formula shift, free potential only: 80.4 cm^-1
Formula shift, with induction: 64.1 cm^-1
Small-charge slope, direct: 81.8 cm^-1/e
Small-charge slope, formula: 81.8 cm^-1/e
Shift with unit charge at O side: -90.9 cm^-1
Pi centroid free (0=C, 1=O): 0.759 (no unit)
Pi centroid with charge at C side: 0.737 (no unit)
Attraction G balanced by wall: 0.0125 Eh/a0
Extra rise from wall, formula: 25.1 cm^-1
Pi* shift per electron, formula: -541 cm^-1
Pi* shift per electron, direct: -541 cm^-1
Pi* population cancelling NaCO+ rise: 0.150 e
Unit-charge rise, fundamental: 64.2 cm^-1
Free CO wavenumber, CCSD/def2-SVP: 2266.0 cm^-1
Unit-charge rise, CCSD/def2-SVP: 39.3 cm^-1
Unit-charge rise, HF/6-311G*: 67.7 cm^-1
tests ok
```
